\section*{Margin comments on the spreading resistance of a circular flux tube}

\paragraph{Where the tube comes from.}
A semiconductor die carries a square array of equal metal contact pads of radius $a$ and pitch $p$. Heat enters through the pads and leaves through the base. The array is taken as unbounded, and every pad carries the same axisymmetric flux $q(r)$ into the die, with total $Q$. For uniform die properties and uniform cooling of the base, symmetry then makes the planes midway between pads adiabatic, so one cell stands for all. The square cell is replaced in the model by a circular cylinder of equal area, $\pi b^2=p^2$. The die has thickness $t$ and uniform, constant conductivity $k$. Temperature $T$ is counted from the coolant. With $z$ pointing into the die, the steady problem is
\begin{equation}
\nabla^2T=0,\quad -k\,\partial_zT\big|_{z=0}=q(r),\quad \partial_rT\big|_{r=b}=0,\quad -k\,\partial_zT\big|_{z=t}=hT\big|_{z=t},
\label{bvp}
\end{equation}
where $q=0$ for $r>a$ and $h>0$ is uniform. The abbreviations are
\begin{equation}
\varepsilon=a/b<1,\qquad \tau=t/b,\qquad \mathrm{Bi}=hb/k .
\end{equation}

\paragraph{Which two temperatures define $R_s$?}
Average Laplace's equation over the cross-section. The adiabatic wall removes the radial part, so the mean $\bar T(z)$ is linear in $z$, and the base condition gives $\bar T(0)=Q(t/k+1/h)/(\pi b^2)$. The spreading resistance is what the pad mean $T_a$ adds to this:
\begin{equation}
R_s=\frac{T_a-\bar T(0)}{Q},\qquad
R_{\rm tot}=R_s+\frac{1}{\pi b^2}\left(\frac tk+\frac1h\right).
\label{def}
\end{equation}

\paragraph{What is to be shown.}
Let $d_n$, $n\ge1$, be the positive zeros of $J_1$. For uniform flux over the pad (isoflux),
\begin{equation}
4kaR_s=\frac{16}{\pi\varepsilon}\sum_{n=1}^{\infty}\frac{J_1^2(d_n\varepsilon)}{d_n^3J_0^2(d_n)}\,H_n,\qquad
H_n=\frac{d_n+\mathrm{Bi}\tanh(d_n\tau)}{d_n\tanh(d_n\tau)+\mathrm{Bi}} .
\label{main}
\end{equation}
For $\tau\to\infty$ every $H_n$ tends to 1, and for small $\varepsilon$
\begin{equation}
4kaR_s=\frac{32}{3\pi^2}-c\,\varepsilon+o(\varepsilon),
\label{small}
\end{equation}
with $32/(3\pi^2)=$ 1.081 and $c=$ 1.409. The equivalent isothermal flux, $q=Q/(2\pi a\sqrt{a^2-r^2})$, gives $1-c\,\varepsilon+o(\varepsilon)$ with the same $c$.

\subsection*{First derivation: radial modes}

\paragraph{Why the zeros of $J_1$, and why zero itself is left out.}
A radial mode $J_0(d\,r/b)$ has wall slope $-(d/b)J_1(d)$, which must vanish. The root $d=0$ is the constant mode. It carries $\bar T(z)$, which definition \eqref{def} subtracts. The modes are orthogonal with weight $r$, and $\int_0^b J_0^2(d_nr/b)\,r\,dr=b^2J_0^2(d_n)/2$.

\paragraph{How the pad flux feeds one mode.}
Define the flux transform and the pad average of a mode, with $x=d_n\varepsilon$:
\begin{equation}
f(x)=\frac{2\pi}{Q}\int_0^a q(r)J_0(xr/a)\,r\,dr,\qquad
g(x)=\frac{2}{a^2}\int_0^aJ_0(xr/a)\,r\,dr=\frac{2J_1(x)}{x}.
\end{equation}
Projecting $q$ on mode $n$ gives the flux amplitude
\begin{equation}
q_n=\frac{Q\,f(d_n\varepsilon)}{\pi b^2J_0^2(d_n)} .
\end{equation}

\paragraph{Where the factor with the hyperbolic tangents arises.}
Along $z$ the mode is $A\cosh(d_nz/b)+B\sinh(d_nz/b)$. The top face requires $-kBd_n/b=q_n$. The base condition requires
\begin{equation}
A\,[d_n\sinh(d_n\tau)+\mathrm{Bi}\cosh(d_n\tau)]=-B\,[d_n\cosh(d_n\tau)+\mathrm{Bi}\sinh(d_n\tau)] .
\end{equation}
Dividing by $\cosh(d_n\tau)$ gives $A=-BH_n=q_nbH_n/(kd_n)$. The pad mean of the mode is $A\,g(d_n\varepsilon)$, so
\begin{equation}
4kaR_s=\frac{4\varepsilon}{\pi}\sum_{n=1}^\infty\frac{f(d_n\varepsilon)\,g(d_n\varepsilon)}{d_nJ_0^2(d_n)}H_n .
\label{general}
\end{equation}
Uniform flux has $f=g=2J_1(x)/x$, and \eqref{general} becomes \eqref{main}. The equivalent isothermal flux has $f=\sin x/x$.

\paragraph{Does a thinner die always spread worse?}
The numerator of $H_n$ minus its denominator is $(d_n-\mathrm{Bi})(1-\tanh d_n\tau)$. Hence $H_n>1$ if $\mathrm{Bi}<d_n$, and $H_n<1$ if $\mathrm{Bi}>d_n$. If $\mathrm{Bi}<d_1=$ 3.832, every $H_n$ exceeds 1. The terms of the isoflux sum \eqref{main} are nonnegative and the first is positive, so the isoflux $R_s$ then exceeds its value in the semi-infinite tube. This concerns $R_s$; the one-dimensional part in \eqref{def} falls with $t$.

\paragraph{From the sum to the leading constant.}
Set $H_n=1$, $\varphi=fg$ and $w_n=2/[\pi d_nJ_0^2(d_n)]$. Then
\begin{equation}
4kaR_s=2\varepsilon\sum_{n=1}^\infty w_n\,\varphi(d_n\varepsilon).
\end{equation}
For large $n$ the Bessel asymptotics give $d_n=\beta_n-3/(8\beta_n)+\dots$ with $\beta_n=(n+\tfrac14)\pi$, and $w_n=1+3/(8d_n^2)+\dots$. The arguments $d_n\varepsilon$ are thus spaced by nearly $\pi\varepsilon$, and the sum tends to $(2/\pi)\int_0^\infty\varphi\,dx$. For uniform flux the Weber--Schafheitlin integral $\int_0^\infty J_1^2(x)\,x^{-2}dx=4/(3\pi)$ gives $32/(3\pi^2)$. For the isothermal shape, Weber's integral $\int_0^\infty J_0(xr/a)\sin x\,dx/x=\pi/2$ for $r<a$, averaged over the pad, gives $\int_0^\infty\varphi\,dx=\pi/2$ and the constant 1.

\paragraph{From the sum to the linear term.}
The points $\beta_n$ are midpoints of cells of width $\pi$, and the first cell starts at $3\pi/4$, not at 0. The midpoint rule, with $\varphi(0)=1$, therefore yields
\begin{equation}
\sum_{n=1}^\infty\varphi(\beta_n\varepsilon)=\frac{1}{\pi\varepsilon}\int_0^\infty\varphi\,dx-\frac34+O(\varepsilon).
\end{equation}
Moving the points from $\beta_n$ to $d_n$ changes the sum by $O(\varepsilon)$, since $\varphi'(x)$ vanishes linearly at $x=0$ and decays fast enough at large $x$. The weights add $\sum(w_n-1)\varphi(d_n\varepsilon)$, which tends to the convergent sum $\sum(w_n-1)$. Collecting the terms,
\begin{equation}
c=\frac32-2\sum_{n=1}^\infty\left[\frac{2}{\pi d_nJ_0^2(d_n)}-1\right].
\label{csum}
\end{equation}
The flux shape enters \eqref{csum} through $\varphi(0)=1$ alone, so both shapes share $c$. Summing 50.0 terms and replacing the rest by the integral of $3/(8\beta_n^2)$ over $n$ gives $c=$ 1.4093.

\subsection*{Second derivation: axial modes}

\paragraph{Turning the separation around.}
Now expand along $z$ and solve along $r$. The functions $\cos(\mu_mz/b)$ have zero slope at $z=0$ and meet the base condition if
\begin{equation}
\mu_m\tan(\mu_m\tau)=\mathrm{Bi},\qquad \mu_m>0 .
\end{equation}
Their squared norm is $bN_m$, with $N_m=\tau/2+\sin(2\mu_m\tau)/(4\mu_m)$. Put $\hat T_m(r)=\int_0^tT\cos(\mu_mz/b)\,dz$. Two integrations by parts leave no boundary term at $z=t$, because $T$ and the cosine obey the same condition there. At $z=0$ they leave $q/k$:
\begin{equation}
\frac1r\frac{d}{dr}\left(r\frac{d\hat T_m}{dr}\right)-\frac{\mu_m^2}{b^2}\hat T_m+\frac{q(r)}{k}=0,\qquad \hat T_m'(b)=0 .
\label{radial}
\end{equation}

\paragraph{Solving across the pad edge.}
Take uniform $q$, drop the index $m$, and write $x=\mu\varepsilon$ and $\kappa=K_1(\mu)/I_1(\mu)$. The solution of \eqref{radial} is
\begin{equation}
\hat T=\frac{qb^2}{k\mu^2}
\begin{cases}
1-x\,I_0(\mu r/b)\,[K_1(x)-\kappa I_1(x)], & r<a,\\
x\,I_1(x)\,[K_0(\mu r/b)+\kappa I_0(\mu r/b)], & r>a.
\end{cases}
\end{equation}
The slopes agree at $r=a$ by inspection, and the values agree because $x[I_0(x)K_1(x)+I_1(x)K_0(x)]=1$. The choice of $\kappa$ makes the wall slope zero. The pad mean of $I_0(\mu r/b)$ is $2I_1(x)/x$. The cross-section mean of $\hat T$ follows from averaging \eqref{radial}, and equals $\varepsilon^2qb^2/(k\mu^2)$. The difference of the two means is $qb^2M(\mu)/k$, with
\begin{equation}
M(\mu)=\frac{1-\varepsilon^2-2I_1(\mu\varepsilon)K_1(\mu\varepsilon)+2I_1^2(\mu\varepsilon)K_1(\mu)/I_1(\mu)}{\mu^2}.
\label{M}
\end{equation}
Resumming the cosines at $z=0$ and dividing by $Q=\pi a^2q$ gives
\begin{equation}
4kaR_s=\frac{4}{\pi\varepsilon}\sum_m\frac{M(\mu_m)}{N_m}.
\label{axial}
\end{equation}

\paragraph{Why this is the same number as the radial series.}
The logarithms in the two $K_1$ terms of \eqref{M} cancel, so $M$ is an even meromorphic function of $\mu$, finite at 0. Its poles are the zeros of $I_1(\mu)$ at $\mu=\pm id_n$. At $\mu=id_n$ one has $I_1'=J_0(d_n)$, $K_1=1/[id_nJ_0(d_n)]$ and $I_1^2(\mu\varepsilon)=-J_1^2(d_n\varepsilon)$. For $\varepsilon<1$, $M$ tends to 0 on large circles between the poles, so the partial-fraction theorem gives
\begin{equation}
M(\mu)=\sum_{n=1}^\infty\frac{4J_1^2(d_n\varepsilon)}{d_n^2J_0^2(d_n)}\,\frac{1}{d_n^2+\mu^2}.
\label{pf}
\end{equation}
The remaining sum over $m$ follows from the function
\begin{equation}
v(\zeta)=\frac{d_n\cosh d_n(\tau-\zeta)+\mathrm{Bi}\sinh d_n(\tau-\zeta)}{d_n\,[d_n\sinh d_n\tau+\mathrm{Bi}\cosh d_n\tau]} .
\end{equation}
It satisfies $v''=d_n^2v$, $-v'(0)=1$ and $-v'(\tau)=\mathrm{Bi}\,v(\tau)$. Its projection on $\cos(\mu_m\zeta)$ is $1/(d_n^2+\mu_m^2)$, hence
\begin{equation}
\sum_m\frac{1}{N_m(d_n^2+\mu_m^2)}=v(0)=\frac{H_n}{d_n}.
\label{axsum}
\end{equation}
Inserting \eqref{pf} and \eqref{axsum} in \eqref{axial} reproduces \eqref{main}.

\paragraph{The thick die: a half-space minus a wall.}
As $\tau\to\infty$ the $\mu_m$ become spaced by $\pi/\tau$ and $N_m\to\tau/2$, so \eqref{axial} becomes $(8/\pi^2\varepsilon)\int_0^\infty M\,d\mu$. The part with $1-2I_1K_1$ depends on $a$ but not on $b$ once $R_s$ is written in full. The other part vanishes for $b\to\infty$. The first is therefore the half-space resistance $R_\infty$, and
\begin{equation}
4kaR_s=4kaR_\infty-\frac{8\varepsilon}{\pi^2}\int_0^\infty\left[\frac1{u^2}-\frac{2I_1^2(\varepsilon u)}{\varepsilon^2u^2}\frac{K_1(u)}{I_1(u)}\right]du .
\label{wall}
\end{equation}

\paragraph{The half-space constant without Bessel functions.}
A point source on the adiabatic face of a half-space gives $T=Q/(2\pi k\rho)$ at distance $\rho$. Seen from a rim point of a disc of radius $r$, the integral of $1/\rho$ over the disc is $\int_{-\pi/2}^{\pi/2}2r\cos\phi\,d\phi=4r$. Build the pad ring by ring and count each pair of area elements in both orders:
\begin{equation}
\iint\frac{dA\,dA'}{\rho}=2\int_0^a4r\,(2\pi r)\,dr=\frac{16\pi a^3}{3}.
\end{equation}
The pad mean is $8qa/(3\pi k)$, so $4kaR_\infty=32/(3\pi^2)$.

\paragraph{The linear term as a wall effect.}
For small $\varepsilon$, $I_1(\varepsilon u)\to\varepsilon u/2$, and the bracket in \eqref{wall} tends to $1/u^2-K_1/(2I_1)$. Since $(K_1/I_1)'=-1/(uI_1^2)$, one integration by parts removes the logarithm at $u=0$:
\begin{equation}
c=\frac{8}{\pi^2}\int_0^\infty\left[\frac{2}{u^2}-\frac{1}{2I_1^2(u)}\right]du .
\label{cint}
\end{equation}
This gives $c=$ 1.4093, in agreement with \eqref{csum}.

\paragraph{On which side of the straight line does the curve lie?}
All power-series coefficients of $I_1$ are positive, so $I_1(x)>x/2$ for $x>0$. The wall deduction in \eqref{wall} is then smaller than $c\,\varepsilon$, and the isoflux value lies above the line \eqref{small}. Expanding $I_1^2(\varepsilon u)$ one order further gives the next term, $+c_3\varepsilon^3$, with
\begin{equation}
c_3=\frac1{\pi^2}\int_0^\infty u^2\,\frac{K_1(u)}{I_1(u)}\,du ,
\end{equation}
which equals 0.254. There is no term in $\varepsilon^2$.

\paragraph{The isothermal shape by the same route.}
Outside the pad, any axisymmetric source has the free transform $(Q/2\pi k)F\,K_0(\mu r/b)$ with $F=(2\pi/Q)\int_0^aq\,I_0(\mu r/b)\,r\,dr$. The wall adds $(Q/2\pi k)F\kappa I_0(\mu r/b)$. One factor $2I_1(x)/x$ in the wall term of \eqref{wall} thus becomes $F=\sinh x/x$. Both factors tend to 1 as $x\to0$, so $c$ is unchanged. In the half-space this flux is the limit of a flattened ellipsoidal shell, whose potential is uniform over the disc by Newton's theorem. The centre value is
\begin{equation}
\frac{1}{2\pi k}\int_0^a\frac{Q}{2\pi a\sqrt{a^2-\rho^2}}\,\frac{2\pi\rho\,d\rho}{\rho}=\frac{Q}{4ka},
\end{equation}
so $4kaR_\infty=1$.

\subsection*{Numbers for a model die}

\paragraph{From pitch to resistance.}
Take pads of radius 10 $\mu$m at a pitch of 50 $\mu$m on a die thinned to 10 $\mu$m. The conductivity, 120 W/(m\,K), and the base coefficient, 100 W/(cm$^2$\,K), are assumed parameters of the model. Then $b=$ 28.2 $\mu$m, $\varepsilon=$ 0.354, $\tau=$ 0.354 and $\mathrm{Bi}=$ 0.235. The sums run over $N=$ 50.0 terms, with each $d_n$ found by one Newton step on $J_1$ from $\beta_n-3/(8\beta_n)$. The rest is replaced by the integral over $n$ of the large-$n$ form of the terms, with $H_n=1$ and averaged over the oscillation. With $B=(N+\tfrac34)\pi$ this adds $4/(\pi\varepsilon B)^2$ for isoflux and $4/[3(\pi\varepsilon B)^{3/2}]$ for the isothermal shape.

\begin{center}
\begin{tabular}{lcc}
Case & $4kaR_s$ & $R_s$ in K/W\\ \hline
Isoflux, semi-infinite, series & 0.593 & 123\\
Isoflux, semi-infinite, linear form & 0.581 & 121\\
Isothermal shape, semi-infinite, series & 0.514 & 107\\
Isoflux, thinned die, series & 0.650 & 135
\end{tabular}
\end{center}

Here $\mathrm{Bi}<d_1$, so thinning raises the isoflux $R_s$. The one-dimensional part of the thinned cell is 433 K/W, and with isoflux pads the total per cell is 569 K/W.

\subsection*{What each route assumes}

\paragraph{Common premises.}
Both routes assume steady conduction, uniform and constant $k$, an adiabatic circular wall, uniform $h$ and a prescribed axisymmetric flux. Neither imposes a uniform pad temperature in the tube: the isothermal shape is a flux borrowed from the half-space.

\paragraph{Radial route.}
It assumes that the constant and the functions $J_0(d_nr/b)$ are complete on the cross-section. The small-$\varepsilon$ step also needs the large-$n$ forms of $d_n$ and $w_n$, and a $\varphi$ that is smooth and decays fast enough for the midpoint rule. Both flux shapes meet this condition.

\paragraph{Axial route.}
It assumes that the cosines with $\mu_m\tan(\mu_m\tau)=\mathrm{Bi}$ are complete on the thickness. The return to the radial series needs $\varepsilon<1$ and the partial-fraction theorem. The thick-die expansion needs instead the limit of closely spaced $\mu_m$, superposition of point sources, and $\varepsilon\to0$ in the wall term.